\section*{Tung's Schottky-barrier slope parameter from electronegativity equalization across interface bonds}

\section{Definitions and conventions}

A metal with work function $\Phi$ meets a semiconductor with electron affinity $\chi$ and gap $E_g$. The interface has $N$ equal bonds per unit area, each joining one metal atom to one semiconductor atom at distance $d$. The bonds form a square lattice with constant $a$, so $N=1/a^2$. The interface layer has permittivity $\varepsilon=\varepsilon_r\varepsilon_0$, taken as uniform around both atomic planes.

Let $q$ be the number of electrons per bond that pass from metal to semiconductor; it may be fractional or negative. The elementary charge $e$ is positive. The $n$-type barrier $B$ is the conduction-band edge at the interface, outside the bond layer, minus the Fermi level. Without charge transfer the vacuum levels align and $B=\Phi-\chi$. Energies are in eV and lengths in nm.

The slope parameter is $\gamma=\partial B/\partial\Phi$, with the semiconductor and the bond geometry held fixed. The result derived below is
\begin{equation}
B=\gamma(\Phi-\chi)+(1-\gamma)\frac{E_g}{2},\qquad
\gamma=1-\frac{e^2dN}{\varepsilon(E_g+\kappa)} .
\label{eq:main}
\end{equation}
Here $\kappa$ is the second derivative, with respect to $q$, of the complete Coulomb energy per bond. Completeness matters: a sum cut off at nearest neighbours can make $\gamma$ negative.

\section{Energy of the bonded atoms}

Adding one electron to the semiconductor changes its energy by $-\chi$. Removing one costs $\chi+E_g$. The parabola through these two values and through zero at $q=0$ is
\begin{equation}
u_S(q)=-\left(\chi+\frac{E_g}{2}\right)q+\frac{E_g}{2}q^2 .
\label{eq:parabola}
\end{equation}
Indeed $u_S(1)=-\chi$ and $u_S(-1)=\chi+E_g$. For a bulk metal, removing and adding an electron involve the same energy $\Phi$, so the curvature vanishes and $u_M=\Phi q$.

The three points do not prove that \eqref{eq:parabola} holds between whole charges. That is an assumption about bonding. A two-orbital bond shows how the same curvature can arise for small $q$, though not the whole parabola. Let two electrons of opposite spin occupy the orbital $c_M|M\rangle+c_S|S\rangle$, with real positive coefficients and hopping element $-t$. The populations are $2c_S^2=1+q$ and $2c_M^2=1-q$. The hopping energy is
\begin{equation}
T(q)=2(-2t\,c_Mc_S)=-2t\sqrt{1-q^2}
=-2t+\frac12(2t)q^2+O(q^4).
\end{equation}
Its curvature at $q=0$ is $2t$. With equal site energies the levels are $\pm t$, so $2t$ is also the level gap of the bond. The bond therefore polarizes smoothly although it has no level inside its gap. Setting $2t=E_g$ is the model's identification; it does not follow from the bulk band structure.

The gap $E_g$ refers to carriers spread through the bulk. It does not contain the Coulomb cost of concentrating charge on interface atoms. In this model that cost, including the self-energy of each atomic charge, belongs to $\kappa$.

\section{The complete Coulomb curvature}

Each atomic charge is spread in its plane with density $e^{-r^2/w^2}/(\pi w^2)$ and has no thickness. Let $J(\mathbf R,z)$ be the Coulomb energy of two such unit electron charges with lateral separation $\mathbf R$ and height difference $z$.

A semiconductor atom carries $q$ extra electrons and a metal atom $-q$. Each plane contributes $\frac12q^2\sum_{\mathbf R}J(\mathbf R,0)$ per bond, where the term $\mathbf R=0$ is the self-energy. The attraction between the planes contributes $-q^2\sum_{\mathbf R}J(\mathbf R,d)$, without a factor one half because each pair is counted once. The sum is $\frac12\kappa q^2$ with
\begin{equation}
\kappa=2\sum_{\mathbf R}\left[J(\mathbf R,0)-J(\mathbf R,d)\right].
\label{eq:real}
\end{equation}
At large $R$ the bracket falls as $e^2d^2/(8\pi\varepsilon R^3)$, so the sum converges in two dimensions. The two parts diverge if summed separately.

For a fast evaluation, use the two-dimensional Fourier transform of $1/\sqrt{R^2+z^2}$, which is $2\pi e^{-Gz}/G$. Each Gaussian contributes a factor $e^{-G^2w^2/4}$, and two of them give $e^{-G^2w^2/2}$. Poisson summation turns \eqref{eq:real} into
\begin{equation}
\kappa=\frac{2e^2}{4\pi\varepsilon}\,2\pi N
\sum_{\mathbf G}e^{-G^2w^2/2}\,\frac{1-e^{-Gd}}{G},
\end{equation}
where $\mathbf G$ runs over the reciprocal lattice. The term $\mathbf G=0$ is the limit $(1-e^{-Gd})/G\to d$. With
\begin{equation}
D=\frac{e^2dN}{\varepsilon}
\end{equation}
the prefactor equals $D/d$, and
\begin{equation}
\kappa=D+\frac{D}{d}\sum_{\mathbf G\ne0}
e^{-G^2w^2/2}\,\frac{1-e^{-Gd}}{G}.
\label{eq:kappa}
\end{equation}
The first term is the curvature of the parallel-plate energy, which is $Dq^2/2$ per bond. The others are the cost of gathering the charge on atoms. All are positive, so $\kappa>D$ for charges confined to two planes.

Direct summation of \eqref{eq:real} tested \eqref{eq:kappa} for $(a,d,w)=(0.40,0.20,0.10)$, $(0.55,0.25,0.12)$ and $(0.35,0.15,0.15)$ nm at $\varepsilon_r=6$. The two sums agreed within $2\times10^{-4}$ eV, and $\kappa$ exceeded $D$ in each case.

\section{Equalization of the electrochemical potentials}

Let $x_S$ and $x_M$ be the electrons gained per semiconductor and metal atom. On a large finite patch write $J_\parallel=\sum J(\mathbf R,0)$ and $J_\perp=\sum J(\mathbf R,d)$. Differentiating the energy with respect to each population gives
\begin{align}
\mu_S&=-\left(\chi+\frac{E_g}{2}\right)+E_gx_S+J_\parallel x_S+J_\perp x_M,\\
\mu_M&=-\Phi+J_\parallel x_M+J_\perp x_S .
\end{align}
Electrons flow until $\mu_S=\mu_M$. This is electronegativity equalization, since electronegativity is minus the chemical potential. Neutrality requires $x_S=-x_M=q$. Hence
\begin{equation}
-\left(\chi+\frac{E_g}{2}\right)+E_gq+(J_\parallel-J_\perp)q
=-\Phi-(J_\parallel-J_\perp)q .
\end{equation}
Since $2(J_\parallel-J_\perp)=\kappa$,
\begin{equation}
q=\frac{\chi+E_g/2-\Phi}{E_g+\kappa}.
\label{eq:q}
\end{equation}
A metal with a low work function gives electrons to the semiconductor, so $q>0$.

Equal charges on all bonds need not be imposed. The electrostatic energy of any neutral, non-zero charge distribution is positive, and $E_g>0$ adds to it. The total energy thus has a single minimum, which must share the translational symmetry of the lattice. In a test with nine bonds per supercell, all eighteen atomic charges were free and only their sum was fixed. For $\Phi=4.2$, 5.0 and 5.6 eV the charges came out uniform, and the barriers agreed with \eqref{eq:main} within $10^{-6}$ eV.

\section{Band shift and slope}

For $q>0$ the semiconductor plane is negative and the metal plane positive. The field between them has magnitude $eNq/\varepsilon$. An electron on the semiconductor side is therefore higher in energy by $e(eNq/\varepsilon)d=Dq$, and
\begin{equation}
B=\Phi-\chi+Dq .
\label{eq:step}
\end{equation}
Insert \eqref{eq:q}:
\begin{align}
B&=\Phi-\chi+\frac{D}{E_g+\kappa}
\left[\frac{E_g}{2}-(\Phi-\chi)\right]\\
&=\left(1-\frac{D}{E_g+\kappa}\right)(\Phi-\chi)
+\frac{D}{E_g+\kappa}\,\frac{E_g}{2},
\end{align}
which is \eqref{eq:main}.

Equation \eqref{eq:step} places the Fermi level at $-\Phi$ relative to the plane-averaged potential energy on the metal side. The equalized potential $\mu_M=\mu_S$ is not at that level: the charge gathered on the atoms lowers it by $(\kappa-D)q/2$. Result \eqref{eq:main} therefore assumes that the metal charge stays on the first atomic plane and does not equalize with the metal behind it. Measured from $\mu_M$, the slope is $1-(\kappa+D)/[2(E_g+\kappa)]$, which agrees with $\gamma$ only for uniform layers, where $\kappa=D$. For the example below it is 0.47 instead of 0.56, and a stack of four metal layers with free atomic charges gives 0.47 for both choices of reference.

The size and sign of the step were tested on a circular patch of radius $800a$ with explicit point charges. The step between points $3a$ outside the two planes was $0.9959D$. The finite patch accounts for the deficit: on the axis of a dipole disc of radius $\rho$, the potential at height $z$ is reduced by the relative amount $z/\rho$ for $z\ll\rho$. Here $z=3a+d/2=1.3$ nm and $\rho=320$ nm, which gives 0.0041.

\section{Range of the slope and limiting cases}

Define $H=E_g+\kappa-D$. Then
\begin{equation}
\gamma=\frac{H}{H+D},\qquad \frac1\gamma=1+\frac DH .
\label{eq:H}
\end{equation}
For planar charges $H>E_g>0$, so $0<\gamma<1$, and more sharply
\begin{equation}
\gamma>\frac{E_g}{E_g+D}.
\label{eq:bound}
\end{equation}
The right side is approached when $w\gg a$ and the layers become uniform. If $H\gg D$, the step $Dq$ hardly responds to $\Phi$ and $\gamma\to1$. If $D\gg H$, then $\gamma\to0$ and the Fermi level is held near midgap.

The bound \eqref{eq:bound} was derived for planar charges and can fail for thick layers. Suppose the charge also spreads along $z$ with a normalized profile $p(z)$, the same on both atoms. The plane-averaged field is then proportional to
\begin{equation}
F(z)=\int_{-\infty}^{z}[p(z')-p(z'-d)]\,dz',\qquad 0\le F\le1 .
\end{equation}
Integration by parts gives $\int F\,dz=d$, so the potential step remains $Dq$. The field energy, however, contributes $(D/d)\int F^2dz$ to $\kappa$, which is less than $D$ because $F^2<F$ wherever $0<F<1$. Now $\kappa$ can fall below $D$, and a positive slope needs the separate condition $E_g+\kappa>D$.

The model also fails for weak contact. Consider atoms that keep the bulk gap $E_g$ but do not hybridize. This is not the limit $t\to0$ of the two-orbital bond, whose gap $2t$ vanishes with the hopping. The energy is then linear between whole charges, and $E_gq^2/2$ in \eqref{eq:parabola} must be replaced by $E_g|q|/2$. With the Coulomb energy still taken at the mean charge, the energy per bond becomes
\begin{equation}
u=\left(\Phi-\chi-\frac{E_g}{2}\right)q+\frac{E_g}{2}|q|
+\frac{\kappa}{2}q^2 .
\end{equation}
At $q=0$ its right derivative is $\Phi-\chi$ and its left derivative is $\Phi-\chi-E_g$. For $\chi<\Phi<\chi+E_g$ the first is positive and the second negative, so the minimum is at $q=0$ and $\gamma=1$. Whole charges on individual bonds cost more Coulomb energy than $\kappa q^2/2$, which leaves this minimum in place. Numerical minimization at $\Phi=5.0$ eV, with the example parameters below, confirmed $q=0$ within $10^{-5}$. With this piecewise linear energy, the bonds do not polarize for work functions in this range. The hybridized two-orbital bond with $2t=E_g$ does polarize, and it needs no continuum of gap states.

\section{What the slope can say about gap states}

Subtract $Dq$ from both sides of $(E_g+\kappa)q=\chi+E_g/2-\Phi$ and use \eqref{eq:step}:
\begin{equation}
Hq=\frac{E_g}{2}-(\Phi-\chi+Dq)=\frac{E_g}{2}-B .
\label{eq:equiv}
\end{equation}
The right side is the height of the Fermi level above midgap. The transferred electrons per area are therefore
\begin{equation}
Nq=\frac NH\left(\frac{E_g}{2}-B\right).
\end{equation}
A constant density $N/H$ of gap states, neutral when filled to midgap and lying in the semiconductor plane, would produce the same charge and barrier. A measured linear slope by itself cannot distinguish the two mechanisms.

If true gap states of density $g$ are added in the same plane as a laterally uniform charge, their step adds to that of the bonds. If the compensating charge in the metal plane is laterally uniform too, this step lowers the numerator of \eqref{eq:q} by the same amount, so $Hq=E_g/2-B$ still holds with $B$ the total barrier. If the compensating charge sits on the metal atoms, $s$ gap-state electrons per bond lower the numerator by a further $(\kappa-D)s/2$; the formulas below are for uniform compensation. Hence
\begin{equation}
B=\Phi-\chi+\left(\frac DH+\frac{Dg}{N}\right)
\left(\frac{E_g}{2}-B\right).
\end{equation}
Collecting the terms in $B$ gives the combined slope
\begin{equation}
\gamma_g=\left(\frac1\gamma+\frac{Dg}{N}\right)^{-1}.
\label{eq:states}
\end{equation}
Explicit counting of filled levels on a dense grid across the gap, for the example below at $\Phi=5.0$ eV, reproduced both the equivalent barrier and the combined one within $10^{-4}$ eV. In the combined count the bonds were represented by their equivalent density $N/H$.

\section{Worked example: metals on cubic BaTiO$_3$(001)}

The square (001) face suits the lattice used here; one bond per surface cell is assumed. Rough typical values are $a=0.40$ nm, $E_g=3.2$ eV and $\chi=3.9$ eV. The choices $d=0.20$ nm, $w=0.10$ nm and $\varepsilon_r=6$ belong to the model. The temperature is 420 K, in the cubic phase. The metals are represented by round work functions.

The bond density is $N=6.25\times10^{14}$ cm$^{-2}$. The Coulomb terms are $D=3.77$ eV and $\kappa=5.42$ eV. Raising the reciprocal cutoff from 2 to 12 lattice indices in each direction changes $\kappa$ by $4\times10^{-5}$ eV. Then
\begin{equation}
\gamma=1-\frac{3.77}{3.20+5.42}=0.56,\qquad H=4.85\ \text{eV}.
\end{equation}
For $\Phi=5.0$ eV,
\begin{align}
q&=\frac{3.9+1.6-5.0}{8.62}=0.058,\\
B&=1.10+3.77(0.058)=1.32\ \text{eV}\quad(2.11\times10^{-19}\ \text{J}).
\end{align}
The work functions 4.2 and 5.6 eV give $q=0.151$ and $-0.012$, with barriers of 0.87 and 1.66 eV. At 4.2 eV the field in the bond layer, $Dq/(ed)$, is about 28 MV/cm, so the constant permittivity is a strong assumption there. The sign of $q$ changes at $\Phi=\chi+E_g/2=5.5$ eV, where the barrier is half the gap. The equivalent gap-state density is $N/H=1.3\times10^{14}$ cm$^{-2}$eV$^{-1}$.

The Coulomb energy used here depends only on the mean charge $q$; correlation between the two electrons of a bond is left out and can change the slope. Within this mean-field treatment, self-consistent two-orbital bonds test the linear response. Their slope at midgap agrees with $\gamma$ within $10^{-5}$. At $\Phi=4.2$ eV they give $B=0.8663$ eV instead of 0.8687 eV. The next term of $T'(q)$ is $E_gq^3/2$; to leading order it changes the barrier by
\begin{equation}
-\frac{D E_g q^3}{2(E_g+\kappa)}
=-\frac{3.77(3.2)(0.151)^3}{2(8.62)}=-0.0024\ \text{eV},
\end{equation}
which accounts for the difference. The bond-level gap stays at or above 3.2 eV for all three metals.

\subsection{Incomplete sums and sensitivity}

With point charges and four neighbours in each plane, but only one partner across the bond,
\begin{equation}
\kappa_{\rm nn}=\frac{e^2}{4\pi\varepsilon}
\left(\frac8a-\frac2d\right)=2.40\ \text{eV},
\end{equation}
and $\gamma=0.33$. If only the gap is reduced to 1.1 eV, this sum gives $\gamma=-0.08$, while the complete $\kappa$ gives 0.42. An infinite sum over point charges without self-energy gives $\kappa=-1.17$ eV and $\gamma=-0.85$ at the original gap. Completing the lattice sum is thus not enough; the self-energy must be kept as well.

With the complete sum, the slope still depends on the charge shape, the interface permittivity and the bond length. Changing one parameter at a time, $\varepsilon_r=4$ and 10 give $\gamma=0.50$ and 0.65. Widths of 0.07 and 0.13 nm give 0.66 and 0.50. A bond length of 0.25 nm gives 0.51. Two bonds per surface cell, as for a TiO$_2$ layer bonded at every oxygen, form a square lattice with $a=0.283$ nm and give 0.34. Spreading the charges in all three directions with the same $w$ lowers $\kappa$ to 2.77 eV, below $D$, and $\gamma$ to 0.37. This lies below the planar bound $3.20/(3.20+3.77)=0.46$, as the analysis of thick layers allows. Over these single changes $\gamma$ runs from 0.34 to 0.66, and joint changes can widen the range: $w=0.07$ nm with $\varepsilon_r=10$ gives 0.71. Even its first digit is a property of the chosen model, not a prediction for BaTiO$_3$.

\subsection{Effects outside the model in a real contact}

Real contacts can have gap states, polar order, defects, mixed terminations and intermixing; the last three are not sized here. The model also omits the screening of lateral fields by the bulk metal and by the highly polarizable bulk semiconductor, which lowers $\kappa$ and $\gamma$. A perfect conductor at the metal plane, or a permittivity of 2000 beyond the semiconductor plane, each gives $\gamma=0.52$, and full screening approaches the planar bound 0.46. For gap states, take $g=10^{14}$ cm$^{-2}$eV$^{-1}$ as a trial value. Equation \eqref{eq:states} gives $\gamma_g=0.42$, and at $\Phi=5.0$ eV the barrier rises from 1.32 to 1.39 eV; with the compensating charge on the metal atoms the values are 0.44 and 1.38 eV. Below the ferroelectric transition, a rough polarization of 25 $\mu$C/cm$^2$ normal to the interface, compensated by a laterally uniform charge on the metal plane, produces a bare step $V=0.94$ eV. A fixed step adds $V$ to \eqref{eq:step} and subtracts $V$ from the numerator of \eqref{eq:q}, so
\begin{equation}
\Delta B=V-\frac{DV}{E_g+\kappa}=\gamma V .
\end{equation}
The shift is $\pm0.53$ eV, its sign set by the polarization direction; with the compensating charge on the metal atoms it is $\pm0.44$ eV. The bare step corresponds to a field of 47 MV/cm across the bond layer, so the constant permittivity used here is an assumption and the shift is only a rough estimate. Among the effects outside the model that are estimated here, it is still the largest, and the cubic-phase barrier should not be used unchanged for a poled film.

The other estimates use $\Phi=5.0$ eV, $10^{17}$ donors per cm$^3$ and a rough bulk permittivity of 2000, which varies strongly with temperature near the transition. If a thermal correction of about 2 percent is neglected, the depletion width is 1510 nm, so the depletion charge is $1.5\times10^{13}$ cm$^{-2}$, against $Nq=3.6\times10^{13}$ cm$^{-2}$ in the bonds. At fixed depletion width, its positive sign lowers the barrier by
\begin{equation}
\gamma D\,\frac{1.51\times10^{13}}{6.25\times10^{14}}=0.051\ \text{eV}.
\end{equation}
This again assumes uniform compensation; with the compensating charge on the metal atoms the shift is 0.043 eV. It grows roughly as the square root of the bulk permittivity. Curie--Weiss behaviour puts a single crystal nearer 4000 at 420 K, which would give about 0.07 eV. At a permittivity of 2000 the depletion field is 0.014 MV/cm, and image-force lowering is 0.018 eV if the image term is given a relative permittivity of 6, as a rough high-frequency value, instead of 2000. A gap smaller by 0.1 eV, at fixed $\chi$ and $\kappa$, lowers the barrier by 0.020 eV.

For rough light and heavy masses of 1 and 5 electron masses, the tunnelling energy $E_{00}=(e\hbar/2)\sqrt{N_D/(m\varepsilon_s)}$ is $1.3\times10^{-4}$ and $5.9\times10^{-5}$ eV; here $N_D$ is the donor density, $m$ the mass along the current and $\varepsilon_s$ the bulk permittivity. Both values are far below $k_BT=0.036$ eV, so tunnelling through the depletion barrier is weak at this doping. The ratio of donors to the effective density of states of three equivalent conduction bands, each with two light masses and one heavy mass, is $3.6\times10^{-4}$, so the bulk electrons are not degenerate. The numerical output lists most of the values at higher resolution.

\section*{Calculated quantities}
\begin{verbatim}
lattice constant a = 0.40 nm, bond length d = 0.20 nm
charge width w = 0.10 nm, interface permittivity = 6.0
gap = 3.20 eV, affinity = 3.90 eV
bond density N = 6.250e+14 cm^-2
dipole energy D = 3.7698 eV
kappa, reciprocal sum = 5.4180 eV
kappa, direct sum = 5.4180 eV
kappa shift, cutoff 2 to 12 = 3.77e-05 eV
local stiffness H = gap+kappa-D = 4.8482 eV
slope gamma = 0.5626
explicit patch step / D = 0.9959
work function 4.2 eV: q = 0.1508 electrons, barrier = 0.8687 eV
  without dipole 0.3000 eV, two-level bonds 0.8663 eV, level gap 3.2367 eV
work function 5.0 eV: q = 0.0580 electrons, barrier = 1.3187 eV
  without dipole 1.1000 eV, two-level bonds 1.3186 eV, level gap 3.2054 eV
work function 5.6 eV: q = -0.0116 electrons, barrier = 1.6563 eV
  without dipole 1.7000 eV, two-level bonds 1.6563 eV, level gap 3.2002 eV
two-level slope at midgap = 0.56256
weak contact: |q| = 5.5e-11 electrons, slope 1
equivalent gap-state density = 1.289e+14 /cm2/eV
nearest-neighbour kappa = 2.3999 eV, gamma = 0.3268
same with gap 1.1 eV: gamma = -0.0771; full kappa: 0.4216
point charges, no self-energy: kappa = -1.1666 eV, gamma = -0.8539
gamma for permittivity 4, 10 = 0.5008, 0.6494
gamma for width 0.07, 0.13 nm = 0.6551, 0.5035
gamma for bond length 0.25 nm = 0.5089
Neglected effects at work function 5.0 eV:
out-of-plane spread: kappa = 2.7721 eV, gamma = 0.3688
extra gap states 1e+14 /cm2/eV: gamma = 0.4200, barrier = 1.3900 eV
polarization 25 uC/cm2: bare step 0.941 eV, barrier shift +/-0.529 eV
temperature = 420 K, kT = 0.0362 eV
donors = 1e+17 cm^-3, bulk permittivity = 2000
masses light, heavy = 1, 5 m_e; donors/Nc = 3.59e-04
Fermi level below band edge = 0.287 eV
band bending = 1.032 eV, depletion width = 1510 nm
depletion field = 0.0137 MV/cm
depletion-charge barrier shift = -0.0512 eV
image-force lowering = 0.0181 eV
tunnelling energy E00, light, heavy = 1.31e-04, 5.87e-05 eV
barrier shift for gap smaller by 0.1 eV = -0.0196 eV
\end{verbatim}
